**Peak of thermally stimulated current without retrapping**

For emission rate \(e=AT^2e^{-E/kT}\) and heating rate \(\beta\), the current peaks at the temperature \(T_m\) that satisfies \(\beta(E+2kT_m)=AkT_m^4e^{-E/kT_m}\). Here \(E\) is the activation energy, \(A\) the emission prefactor and \(k\) the Boltzmann constant. The program asserts that this condition agrees with peaks from direct integration of the rate equation at five heating rates, and in a shallow case where \(2kT_m\) is a large part of the condition. It also asserts the \(T^2\) law by energy quadrature, the charge left at the peak, the depth weight of the terminal current and the energies obtained from three kinds of Arrhenius plot. For a silicon diode with a 0.45 eV acceptor heated at 0.5 K/s, the output gives a peak at 171.1 K and 1.17 pA. A plot of \(\ln(T_m^2/\beta)\) returns 0.479 eV, while the iterated line that keeps the quadratic factor returns 0.450 eV. The remaining lines include estimates for neglected effects such as edge recapture, tunnelling, mass anisotropy and displacement current. The tunnelling shift uses only the maximum exponent of a semiclassical factor. Its size depends on the treatment, and integrating the same factor over tunnelling energies gives a much larger shift. The Poole-Frenkel shift for a donor-like centre applies the full lowering along the largest field to every emitted electron, so it overstates the effect. The changing-width shift keeps the limits of the emitting layer fixed, and the displacement current assumes the depletion approximation with a constant permittivity.

## Program and output

```python
"""Thermally stimulated current of one trap, linear heating, no retrapping.

Result under test: with emission rate e(T) = A T^2 exp(-E/kT) and heating
rate beta, the current e(T) n_t(T) peaks at the temperature Tm that obeys
    beta (E + 2 k Tm) = A k Tm^4 exp(-E / k Tm).
E: activation energy (eV), A: prefactor (1/(s K^2)), n_t: filled traps,
k: Boltzmann constant (eV/K), x = E/(k Tm).
Example: n-type silicon Schottky diode with an acceptor level; the material
and trap parameters are rough typical values. Depths are in micrometres.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expn

Q = const.e
KB = const.k / const.e
E_TRAP = 0.45            # eV
SIGMA = 1e-18            # m^2, apparent capture cross section
M_LONG, M_TRANS = 0.92, 0.19
M_DOS = (M_LONG * M_TRANS**2) ** (1 / 3)
MASS = M_DOS * const.m_e
N_DONOR, N_TRAP = 1e21, 2e19   # m^-3
AREA = 1e-5              # m^2
BENDING, BIAS = 0.7, 5.0       # V
EPS = 11.7 * const.epsilon_0
GAP = 1.12               # eV
BETA = 0.5               # K/s
T_START, T_END = 100.0, 200.0
A = 96 * np.pi * SIGMA * MASS * const.k**2 / const.h**3


def emission(T, energy=E_TRAP, prefactor=A):
    return prefactor * T**2 * np.exp(-energy / (KB * T))


def peak_formula(beta, energy=E_TRAP, prefactor=A):
    def mismatch(T):
        ratio = prefactor * KB * T**4 / (beta * (energy + 2 * KB * T))
        return np.log(ratio) - energy / (KB * T)
    return brentq(mismatch, 40, 500, xtol=1e-11)


def occupancy(T, beta, rate):
    """Filled fraction on the grid T from direct integration in time."""
    t = (T - T[0]) / beta
    sol = solve_ivp(lambda s, n: -rate(T[0] + beta * s) * n,
                    (t[0], t[-1]), [1.0], method="DOP853", t_eval=t,
                    rtol=1e-10, atol=1e-13, max_step=1.0 / beta)
    assert sol.success
    return sol.y[0]


def peak_of(T, current):
    """Peak position and height from a local polynomial of log current."""
    top = T[np.argmax(current)]
    near = np.abs(T - top) < 1.5
    poly = np.polynomial.Polynomial.fit(T[near], np.log(current[near]), 6)
    roots = poly.deriv().roots()
    real = roots[np.abs(roots.imag) < 1e-9].real
    best = real[np.argmin(np.abs(real - top))]
    return best, np.exp(poly(best))


def band_density(T):
    return 12 * (2 * np.pi * MASS * const.k * T / const.h**2) ** 1.5


# Quadratic temperature law: detailed balance integrated over band energy.
for T in (120.0, 180.0):
    kt = const.k * T

    def capture_flux(u):
        energy = u * kt
        states = 6 * 4 * np.pi * (2 * MASS) ** 1.5 / const.h**3
        speed = np.sqrt(2 * energy / MASS)
        return states * np.sqrt(energy) * speed * np.exp(-u) * kt
    direct = SIGMA * quad(capture_flux, 0, 60)[0] * np.exp(-E_TRAP / (KB * T))
    assert abs(direct / emission(T) - 1) < 1e-7

# Peak condition against the integrated rate equation.
grid = np.linspace(T_START, T_END, 2001)
rates = np.array([0.1, 0.2, 0.5, 1.0, 2.0])
peaks = []
for beta in rates:
    filled_b = occupancy(grid, beta, emission)
    signal = emission(grid) * filled_b
    peaks.append(peak_of(grid, signal)[0])
    assert abs(peaks[-1] - peak_formula(beta)) < 1e-3
    visible = signal[signal > 1e-5 * signal.max()]
    turns = np.count_nonzero(np.diff(np.sign(np.diff(visible))))
    assert turns == 1
    if beta == BETA:
        filled = filled_b
peaks = np.array(peaks)
tm = peak_formula(BETA)
x = E_TRAP / (KB * tm)

# Shallow case: x is small, so the 2kT term is a large part of the condition.
shallow_grid = np.linspace(20, 200, 3601)


def shallow_rate(T):
    return emission(T, 0.05, 1.3e-3)


shallow_signal = shallow_rate(shallow_grid) * occupancy(
    shallow_grid, BETA, shallow_rate)
shallow_peak = peak_of(shallow_grid, shallow_signal)[0]
shallow_formula = peak_formula(BETA, 0.05, 1.3e-3)
assert abs(shallow_peak - shallow_formula) < 1e-3

# Late start below the peak leaves Tm alone; a start above it gives no peak.
late = np.linspace(tm - 8, T_END, 1501)
late_peak = peak_of(late, emission(late) * occupancy(late, BETA, emission))[0]
assert abs(late_peak - tm) < 1e-3
above = np.linspace(tm + 2, T_END, 1001)
above_signal = emission(above) * occupancy(above, BETA, emission)
assert np.argmax(above_signal) == 0

# Charge left at the peak, and bounds on the exponential integral.
left = np.exp(-(x + 2) * np.exp(x) * expn(4, x))
left_direct = float(CubicSpline(grid, filled)(tm))
assert abs(left - left_direct) < 1e-5
for y in (0.5, 3.0, 10.0, 30.0, 60.0):
    scaled = quad(lambda s: np.exp(-y * s) / (1 + s) ** 4, 0, np.inf)[0]
    assert 1 / (y + 4) < scaled < 1 / (y + 3)

# Trap energy from the simulated peaks at several heating rates.
inverse = 1 / peaks
slope2 = KB * np.polyfit(inverse, np.log(peaks**2 / rates), 1)[0]
slope4 = KB * np.polyfit(inverse, np.log(peaks**4 / rates), 1)[0]
fit_energy = slope4
for _ in range(30):
    ordinate = np.log(peaks**4 / (rates * (fit_energy + 2 * KB * peaks)))
    line = np.polyfit(inverse, ordinate, 1)
    fit_energy = KB * line[0]
fit_prefactor = np.exp(-line[1]) / KB
assert abs(fit_energy - E_TRAP) < 1e-4
assert abs(fit_prefactor / A - 1) < 1e-2
kt_mean = KB * peaks.mean()
x_mean = E_TRAP / kt_mean
assert abs(slope4 - (E_TRAP - 2 * kt_mean**2
                     / (E_TRAP + 2 * kt_mean))) < 1e-4
assert abs(slope2 - (E_TRAP + 2 * kt_mean
                     - 2 * kt_mean / (x_mean + 2))) < 5e-4

# Constant prefactor that gives the same emission rate at the true peak.
constant_s = A * tm**2


def constant_rate(T):
    return constant_s * np.exp(-E_TRAP / (KB * T))


plain_signal = constant_rate(grid) * occupancy(grid, BETA, constant_rate)
plain_peak = peak_of(grid, plain_signal)[0]
plain_formula = brentq(lambda T: constant_rate(T) * KB * T**2
                       - BETA * E_TRAP, 100, 250)
assert abs(plain_peak - plain_formula) < 1e-3

# Depletion geometry: trap crossing lies a length edge inside the boundary.
width = 1e6 * np.sqrt(2 * EPS * (BENDING + BIAS) / (Q * N_DONOR))
width_zero = 1e6 * np.sqrt(2 * EPS * BENDING / (Q * N_DONOR))
fermi_depth = KB * tm * np.log(band_density(tm) / N_DONOR)
edge = 1e6 * np.sqrt(2 * EPS * (E_TRAP - fermi_depth) / (Q * N_DONOR))
x1, x2 = width_zero - edge, width - edge
assert 0 < x1 < x2 < width


def weight_length(w):
    return (x2 - x1) - (x2**2 - x1**2) / (2 * w)


def depletion(ratio):
    """Width and metal charge (in q N_DONOR um) at fixed total voltage."""
    def voltage_error(w):
        def field(d):
            return (w - d) - ratio * np.clip(x2 - d, 0, x2 - x1)
        return quad(field, 0, w, points=[x1, x2])[0] - width**2 / 2
    w = brentq(voltage_error, x2 + 1e-6, 2 * width, xtol=1e-12)
    return w, w - ratio * (x2 - x1)


trap_ratio = N_TRAP / N_DONOR
middle, step = 0.5 * trap_ratio, 0.1 * trap_ratio
charge_slope = -(depletion(middle + step)[1]
                 - depletion(middle - step)[1]) / (2 * step)
assert abs(charge_slope / weight_length(depletion(middle)[0]) - 1) < 1e-5

length = weight_length(width)
scale = Q * AREA * N_TRAP * length * 1e-6
ideal = scale * emission(grid) * filled
peak_current = scale * emission(tm) * left
assert abs(peak_of(grid, ideal)[1] / peak_current - 1) < 1e-4

# Neglected effect: recapture from the free-carrier tail at the edge.
cells = 1200
dx = (width - x1) / cells
depth = x1 + (np.arange(cells) + 0.5) * dx
share = 1 - depth / width
state = np.ones(cells)
fine = np.linspace(T_START, T_END, 5001)
dt = (fine[1] - fine[0]) / BETA
mid_T = 0.5 * (fine[1:] + fine[:-1])
edge_current = np.empty(mid_T.size)
for i, T in enumerate(mid_T):
    debye_sq = 1e12 * EPS * KB * T / (Q * N_DONOR)
    free = N_DONOR * np.exp(-(width - depth) ** 2 / (2 * debye_sq))
    speed = np.sqrt(8 * const.k * T / (np.pi * MASS))
    capture = SIGMA * speed * free
    total = emission(T) + capture
    target = capture / total
    new = target + (state - target) * np.exp(-total * dt)
    edge_current[i] = np.sum(share * (state - new)) * dx / dt
    state = new
edge_peak, edge_height = peak_of(mid_T, edge_current)
edge_ratio = edge_height * Q * AREA * N_TRAP * 1e-6 / peak_current
assert abs(edge_peak - tm) < 0.2
assert abs(edge_ratio - 1) < 0.02

# Other neglected effects.
moving = np.sqrt(width**2 + trap_ratio * filled * (x2**2 - x1**2))
assert abs(moving[0] / depletion(trap_ratio)[0] - 1) < 1e-8
width_peak = peak_of(grid, emission(grid) * filled * weight_length(moving))[0]
field_max = Q * N_DONOR * width * 1e-6 / EPS
tunnel_time = const.hbar / (2 * const.k * tm)
critical_sq = (3 * M_TRANS * const.m_e * const.hbar
               / (Q**2 * tunnel_time**3))
tunnel_factor = np.exp(field_max**2 / critical_sq)
tunnel_shift = peak_formula(BETA, prefactor=A * tunnel_factor) - tm
lowering = np.sqrt(Q * field_max / (np.pi * EPS))
lowering_shift = peak_formula(BETA, energy=E_TRAP - lowering) - tm
mean_root = quad(lambda c: np.sqrt((1 - c**2) / M_TRANS
                                   + c**2 / M_LONG), 0, 1)[0]
speed_ratio = mean_root * np.sqrt(M_DOS)
mass_shift = peak_formula(BETA, prefactor=A * speed_ratio) - tm
double_shift = peak_formula(BETA, prefactor=2 * A) - tm
hole_ratio = emission(tm, GAP - E_TRAP) / emission(tm)


def fermi_gap(T):
    return KB * T * np.log(band_density(T) / N_DONOR)


bending_slope = -(fermi_gap(grid + 0.01) - fermi_gap(grid - 0.01)) / 0.02
capacitance = EPS * AREA / (width * 1e-6)
background = capacitance * bending_slope * BETA
background_peak = peak_of(grid, ideal + background)[0]
background_at_peak = np.interp(tm, grid, background)

print(f"Trap energy E: {E_TRAP:.3f} eV")
print(f"Apparent cross section: {SIGMA * 1e4:.1e} cm^2")
print(f"Valley masses long, trans, DOS: {M_LONG}, {M_TRANS}, {M_DOS:.4f} m0")
print(f"Prefactor A: {A:.4e} 1/(s K^2)")
print(f"Donor, trap density: {N_DONOR/1e6:.1e}, {N_TRAP/1e6:.1e} cm^-3")
print(f"Diode area: {AREA * 1e4:.2f} cm^2")
print(f"Zero-bias bending, reverse bias: {BENDING}, {BIAS} V")
print(f"Relative permittivity: {EPS / const.epsilon_0:.1f}")
print(f"Heating rate, start: {BETA} K/s, {T_START:.0f} K")
print(f"Peak temperature, condition: {tm:.3f} K")
print(f"Peak temperature, rate equation: {peaks[2]:.3f} K")
print(f"kTm: {KB * tm * 1e3:.3f} meV;  x = E/kTm: {x:.3f}")
print(f"Emission rate at peak: {emission(tm):.5f} 1/s")
print(f"Filled fraction left at peak: {left:.4f} (1/e = {np.exp(-1):.4f})")
print(f"Shallow case E=0.05 eV, A=1.3e-3: Tm = {shallow_formula:.3f} K")
print(f"Shallow case, rate equation: Tm = {shallow_peak:.3f} K")
print(f"Late start at {late[0]:.2f} K: Tm = {late_peak:.3f} K")
for beta, peak in zip(rates, peaks):
    print(f"Simulated peak at {beta:.1f} K/s: {peak:.3f} K")
print(f"Energy from ln(Tm^2/beta): {slope2:.5f} eV")
print(f"Energy from ln(Tm^4/beta): {slope4:.5f} eV")
print(f"Energy from iterated exact line: {fit_energy:.5f} eV")
print(f"Prefactor from exact line: {fit_prefactor:.4e} 1/(s K^2)")
print(f"Tm with matched constant prefactor: {plain_peak:.3f} K")
print(f"Depletion width biased, zero bias: {width:.3f}, {width_zero:.3f} um")
print(f"Fermi level below band at Tm: {fermi_depth:.4f} eV")
print(f"Edge length: {edge:.3f} um")
print(f"Emitting layer x1, x2: {x1:.3f}, {x2:.3f} um")
print(f"Weighted length G: {length:.4f} um")
print(f"Peak current: {peak_current * 1e12:.4f} pA")
print(f"Edge recapture: Tm shift {edge_peak - tm:+.4f} K")
print(f"Edge recapture: peak current ratio {edge_ratio:.4f}")
print(f"Changing width: Tm shift {width_peak - tm:+.4f} K")
print(f"Largest field: {field_max * 1e-8:.4f} MV/cm")
print(f"Tunnelling at largest field: rate factor {tunnel_factor:.4f}")
print(f"Tunnelling: Tm shift {tunnel_shift:+.3f} K")
print(f"Poole-Frenkel if donor-like: lowering {lowering:.4f} eV")
print(f"Poole-Frenkel if donor-like: Tm shift {lowering_shift:+.2f} K")
print(f"Anisotropic mass: mean speed ratio {speed_ratio:.4f}")
print(f"Anisotropic mass: Tm shift {mass_shift:+.3f} K")
print(f"Doubled cross section: Tm shift {double_shift:+.3f} K")
print(f"Hole/electron emission at Tm (gap {GAP} eV): {hole_ratio:.2e}")
print(f"Donor density / band density at Tm: {N_DONOR/band_density(tm):.2e}")
print(f"Capacitance: {capacitance * 1e12:.1f} pF")
print(f"Displacement current at Tm: {background_at_peak * 1e12:+.4f} pA")
print(f"Displacement current: Tm shift {background_peak - tm:+.4f} K")
print("ALL CHECKS PASSED")
```

It prints:

```
Trap energy E: 0.450 eV
Apparent cross section: 1.0e-14 cm^2
Valley masses long, trans, DOS: 0.92, 0.19, 0.3214 m0
Prefactor A: 5.7864e+07 1/(s K^2)
Donor, trap density: 1.0e+15, 2.0e+13 cm^-3
Diode area: 0.10 cm^2
Zero-bias bending, reverse bias: 0.7, 5.0 V
Relative permittivity: 11.7
Heating rate, start: 0.5 K/s, 100 K
Peak temperature, condition: 171.143 K
Peak temperature, rate equation: 171.143 K
kTm: 14.748 meV;  x = E/kTm: 30.513
Emission rate at peak: 0.09499 1/s
Filled fraction left at peak: 0.3887 (1/e = 0.3679)
Shallow case E=0.05 eV, A=1.3e-3: Tm = 99.931 K
Shallow case, rate equation: Tm = 99.931 K
Late start at 163.14 K: Tm = 171.143 K
Simulated peak at 0.1 K/s: 163.486 K
Simulated peak at 0.2 K/s: 166.703 K
Simulated peak at 0.5 K/s: 171.143 K
Simulated peak at 1.0 K/s: 174.653 K
Simulated peak at 2.0 K/s: 178.301 K
Energy from ln(Tm^2/beta): 0.47850 eV
Energy from ln(Tm^4/beta): 0.44910 eV
Energy from iterated exact line: 0.45000 eV
Prefactor from exact line: 5.7864e+07 1/(s K^2)
Tm with matched constant prefactor: 170.810 K
Depletion width biased, zero bias: 2.715, 0.951 um
Fermi level below band at Tm: 0.1383 eV
Edge length: 0.635 um
Emitting layer x1, x2: 0.317, 2.080 um
Weighted length G: 0.9852 um
Peak current: 1.1654 pA
Edge recapture: Tm shift -0.0061 K
Edge recapture: peak current ratio 0.9999
Changing width: Tm shift -0.0087 K
Largest field: 0.0420 MV/cm
Tunnelling at largest field: rate factor 1.0962
Tunnelling: Tm shift -0.455 K
Poole-Frenkel if donor-like: lowering 0.0455 eV
Poole-Frenkel if donor-like: Tm shift -15.85 K
Anisotropic mass: mean speed ratio 1.0979
Anisotropic mass: Tm shift -0.463 K
Doubled cross section: Tm shift -3.379 K
Hole/electron emission at Tm (gap 1.12 eV): 3.32e-07
Donor density / band density at Tm: 8.46e-05
Capacitance: 381.6 pF
Displacement current at Tm: -0.1788 pA
Displacement current: Tm shift -0.0032 K
ALL CHECKS PASSED
```
